Counting silicon neighbours in a 1,3,5-benzene-bridged organosilicate network

**Question**

I am working on an exercise about low-k interlayer dielectrics. The material is an organosilicate in which each benzene ring carries three silicon atoms, at positions 1, 3 and 5. Each silicon has one bond to its ring and three bonds to oxygen, and the network is fully condensed. I am asked to show that each silicon connects to five neighbouring silicons, more than the four in silica.

I cannot get past four. Silicon forms four bonds here, just as in silica. Three go to oxygens, and each oxygen leads to one more silicon. The fourth goes to the benzene ring. That looks like 3 + 1 = 4. Where does the fifth neighbour come from? And does the answer survive in a real film, where some bonds are missing?

**Answer**

Your count of bonds is right: silicon has four in both materials. The step that fails is the assumption that each bond leads to one other silicon. That holds for a bond to a bridging oxygen, but not for a bond to this ring.

**What counts as a neighbour**

Call two silicons neighbours if a path of chemical bonds joins them without passing through a third silicon. In this material that means that they share an oxygen or a benzene ring. In silica it means that they share an oxygen. "Fully condensed" means that every oxygen joins two silicons, so no Si–OH groups remain. The count applies to the interior of the network, not to an outer surface.

**The count for one silicon**

Stand on one silicon and follow its bonds.

Each of the three Si–O bonds leads to an oxygen with one other silicon on its far side. The oxygens contribute

z_O = 3 × 1 = 3.

The Si–C bond leads to a ring that carries f silicons in all. One of them is the silicon you started from, so the ring contributes

z_R = f − 1.

For 1,3,5-substitution f = 3, hence z_R = 2. The total is

z = z_O + z_R = 3 + (3 − 1) = 5.

In silica all four bonds go to bridging oxygens, and z = 4 × 1 = 4.

The value of f makes the difference. A ring with only two silicons, at positions 1 and 4 for example, has f = 2 and gives z = 3 + 1 = 4, which is the number you found. Your count treated the ring as a link with two ends, but it is a junction with three.

**The same result from counting pairs**

A count over the whole network gives an independent check. Let it contain N silicons.

Each silicon has three Si–O bonds and each oxygen uses two of them, so there are 3N/2 oxygens. Each oxygen creates one neighbour pair, which makes 3N/2 pairs.

Each ring holds three silicons, so there are N/3 rings. Three silicons form 3 × 2/2 = 3 pairs, so the rings create (N/3) × 3 = N pairs.

The total is 3N/2 + N = 5N/2 pairs. Every pair gives one neighbour to each of its two members, so the mean number of neighbours per silicon is

z = 2 × (5N/2) / N = 5.

The same bookkeeping fixes the composition. Each silicon owns 3/2 oxygens and one third of a C6H3 unit, which gives SiO1.5(C6H3)1/3, or 1.5 O, 2 C and 1 H per silicon.

**When are the five neighbours five different atoms?**

So far I have counted routes to other silicons. If two routes end on the same atom, the number of different neighbours is smaller. There are three ways in which this could happen.

1. An oxygen could return to the silicon it came from. This would take two bonds between the same Si and O, which is excluded because all bonds here are single bonds to different atoms.

2. An oxygen could join two silicons of the same ring. Geometry rules this out. The corners of a regular hexagon lie at a distance from its centre equal to its side, r_CC. The Si–C bond points straight outwards, so each silicon lies at R = r_CC + r_SiC from the centre. Two silicons on the ring are 120° apart as seen from there, and the cosine rule gives

d² = R² + R² − 2R² cos 120° = 3R²,

d = √3 (r_CC + r_SiC).

With rough bond lengths of 0.14 nm for C–C and 0.19 nm for Si–C,

d ≈ √3 × 0.33 nm ≈ 0.6 nm.

One oxygen can span at most two Si–O bonds laid end to end, about 2 × 0.16 nm = 0.32 nm. The gap is far too wide for a modest distortion of the ring to close.

3. Two silicons could share two oxygens, forming a four-membered Si–O–Si–O ring. Such a ring is strained, but the counting does not forbid it. Its absence is therefore an assumption, and the figure of four for silica needs the same one. Each double bridge lowers the count of its two silicons from 5 to 4.

The count was tested on a network of 1200 silicons, built atom by atom with random siloxane links that avoid all three cases. Following the bonds from each silicon gave 5 different neighbours every time. After one double bridge was put in on purpose, 2 silicons had 4 neighbours and the other 1198 still had 5. In an ideal cristobalite crystal, a form of silica, the same search gave 4 for every silicon.

**A film with missing bonds**

Consider two defects that change the count: oxygens that end in Si–OH instead of bridging, and broken Si–C bonds. Define

p = fraction of Si–O bonds whose oxygen bridges two silicons,

s = probability that a given Si–C bond has survived.

Assume that Si–C bonds break independently of one another. Assume also that a broken one leaves C–H on the ring and one extra Si–O bond on the silicon, and that this extra bond bridges with the same probability p as the others.

A silicon has three Si–O bonds if its Si–C bond survives and four if it does not. The mean number is

3s + 4(1 − s) = 4 − s.

A fraction p of these leads to a neighbour, which gives (4 − s)p.

For a ring neighbour, two bonds must be intact: the silicon's own bond to the ring, and that of the other silicon. The probability is s × s, and there are two other positions, which gives 2s². The mean number of neighbours is therefore

⟨z⟩ = (4 − s)p + 2s².

With p = s = 1 this returns 3 + 2 = 5. With p = 1 and s = 0 no silicon is attached to a ring, every silicon has four bridging oxygens, and ⟨z⟩ = 4, as in silica.

The formula also shows when the advantage over silica is lost.

If all Si–C bonds survive (s = 1), the condition 3p + 2 > 4 gives p > 2/3.

If condensation is complete (p = 1), the condition is

4 − s + 2s² > 4, or s(2s − 1) > 0,

so s must exceed 1/2. For s between 0 and 1/2 the mean lies below that of silica. A silicon still attached to a ring has given up one Si–O bond for it, but the ring then holds, on average, fewer than one other silicon to make up for the loss.

**Numbers for a low-k film**

Take p = 0.90 and s = 0.95 as an example. These values are chosen for illustration, not measured. Then

(4 − 0.95) × 0.90 = 2.745,

2 × 0.95² = 1.805,

⟨z⟩ = 2.745 + 1.805 = 4.55.

A direct count on a random network with these values of p and s also gave 4.55. The mean is still above four, but almost half of the advantage over silica has gone. With p = 0.70 and the same s, the formula gives 3.94, which is below silica.

To see where it went, write p = 1 − a and s = 1 − b and expand:

⟨z⟩ = (3 + b)(1 − a) + 2(1 − b)²

= 3 − 3a + b − ab + 2 − 4b + 2b²

= 5 − 3a − 3b − ab + 2b².

To first order, both kinds of defect cost three neighbours per unit of defect fraction. For condensation this is because each silicon has three Si–O bonds. For Si–C breaking, the detached silicon loses two ring neighbours, the two silicons left on the ring lose one each, and the new Si–O bond gives one back: 4 − 1 = 3.

Here a = 0.10 and b = 0.05. Incomplete condensation alone costs 0.30 and Si–C breaking alone costs 0.145. Together they cost 0.45. To first order the defects are equally harmful per unit fraction, and condensation dominates here mainly because a is twice b.

With p held at 0.90, the mean falls to four when

(4 − s) × 0.90 + 2s² = 4, or 2s² − 0.90s − 0.40 = 0.

The positive root is s = 0.726. In this model, such a film keeps its advantage as long as more than about 73% of its Si–C bonds survive.

**How this compares with a real film**

Full condensation is an idealisation, since some Si–OH groups usually remain after curing. With p = 0.90 and all Si–C bonds intact, the mean count is 4.70 instead of 5. Plasma processing can also break Si–C bonds, and the breaks need not be independent. In the opposite extreme, where a ring loses all three silicons or none, the ring term is 2s instead of 2s². The mean is then higher by 2s(1 − s), about 0.1 here. Double oxygen bridges are left out of the formula: if a fraction w of the silicons each belong to one, the mean drops by a further w. The values of p and s depend on the precursor and the cure, so they should be measured for the film in question.

**More neighbours per silicon, not per volume**

The comparison with silica is made per silicon atom. Per unit volume it goes the other way for a film of low density, as the following estimate shows. The number of silicons per volume is

n = ρ N_A / M,

where ρ is the density and M the mass per mole of silicon. For the ideal composition M = 77.11 g/mol, and a rough film density of 1.2 g/cm³ gives n ≈ 9.4 nm⁻³. Silica, with M = 60.08 g/mol and roughly 2.2 g/cm³, has n ≈ 22 nm⁻³. Each pair is shared by two silicons, so the number of neighbour pairs per volume is nz/2:

film, with z = 5: about 23 nm⁻³ (from the unrounded n),

silica, with z = 4: about 44 nm⁻³.

Even without defects, the film has only about half as many neighbour pairs per volume as silica. The fifth neighbour raises the count by a factor of 1.25, while the number of silicons per volume is lower by a factor of about 0.4.

For the same reason, z = 5 does not by itself show that the film is stiffer than silica or vibrates at higher frequencies. Those properties also depend on how many links there are per volume and how strongly each resists deformation, and the count treats a link through a ring and a link through an oxygen as equal. What it does establish is the connectivity: five neighbouring silicons per silicon in the ideal network, against four in silica. The remaining values are in the numerical output below.

Values computed for the example and the checks

```
PERFECT NETWORKS
silicons in bridged test network: 1200
neighbours per Si, bridged: min 5, max 5
  of these across oxygen: 3, on same ring: 2
silicons in silica test crystal: 64
neighbours per Si, silica: min 4, max 4
atoms per Si, bridged: O 1.50, C 2.00, H 1.00
one double bridge: 2 Si with 4, 1198 Si with 5
GEOMETRY (rough bond lengths)
C-C 0.139 nm, Si-C 0.186 nm, Si-O 0.162 nm
Si-Si distance on one ring: 0.563 nm
largest Si-Si span of one oxygen: 0.324 nm
DEFECTS: mean neighbours per Si
p = 0.900, s = 0.95: formula 4.550, counted 4.550
p = 0.900, s = 1.00: formula 4.700, counted 4.700
p = 1.000, s = 0.95: formula 4.855, counted 4.859
p = 0.667, s = 1.00: formula 4.000, counted 4.000
p = 1.000, s = 0.50: formula 4.000, counted 4.004
p = 1.000, s = 0.00: formula 4.000, counted 4.000
loss from condensation alone: 0.300
loss from Si-C breaking alone: 0.145
loss from both: 0.450
s needed for a mean of 4 at p = 0.90: 0.726
PER VOLUME (rough densities)
density: film 1.2 g/cm3, silica 2.2 g/cm3
mass per mole of Si: film 77.11 g/mol, silica 60.08 g/mol
silicons: film 9.37 per nm3, silica 22.05 per nm3
neighbour pairs: film 23.4 per nm3, silica 44.1 per nm3
```
